# Why Zeeman splitting alone does not suppress weak localization

**Q:** I have a very thin disordered film in a magnetic field parallel to its plane. The field cannot push flux through the film, but it splits the spins and breaks time-reversal symmetry. Weak localization needs that symmetry, so a Zeeman splitting much larger than \(\hbar/\tau_\varphi\) ought to remove it. Isn't that so?

**A:** Let us see which symmetry is needed. Suppose that the field has no orbital action and that nothing in the film flips spins. Then

\[
H=H_0\otimes 1+\tfrac12E_Z\,\mathbf n\cdot\boldsymbol\sigma ,\qquad E_Z=g\mu_BB ,
\]

where \(H_0\) contains the kinetic energy and the disorder, acts on position alone and is real, \(H_0^*=H_0\). The unit vector \(\mathbf n\) points along the field. Since \(\mathbf n\cdot\boldsymbol\sigma\) commutes with \(H\), we may label states by \(s=\pm1\) and write

\[
H_s=H_0+\tfrac12sE_Z .
\]

Physical time reversal exchanges the two sectors and is broken. Yet each \(H_s\) is still real, so within a sector a path and its reverse have equal amplitudes. A constant energy shift cannot change that.

**Q:** But I have seen Cooperons, the propagators of the path pair, that acquire a term \(\pm iE_Z/\hbar\). Why is that not dephasing?

**A:** The term is real, but we must ask whether that Cooperon enters the conductivity. I treat non-interacting electrons with \(k_Fl\gg1\), short-range disorder, elastic time \(\tau\) and \(D=v_F^2\tau/2\). For one spin, with density of states \(\nu\) and area \(A\), the leading term of the Kubo formula is

\[
\sigma_s=\frac{\hbar e^2}{2\pi A}\,\mathrm{Tr}\left[v_xG^R_s\,v_xG^A_s\right].
\]

Both Green functions carry the same \(s\), because neither the velocity nor an impurity changes the spin.

For the interference term, let the retarded line run along a path and the advanced line along its reverse. Their momenta add up to a small \(\mathbf q\). To see what your term does, allow different spins \(s,s'\) for the moment. With \(\xi\) measured from the Fermi energy, the integral for one step of the ladder is

\[
\int\!\frac{d\xi}{(\xi+a-i\hbar/2\tau)(\xi+b+i\hbar/2\tau)}
=\frac{2\pi\tau/\hbar}{1-i\tau(b-a)/\hbar},
\]

by closing the contour around \(\xi=-a+i\hbar/2\tau\). Here \(a=sE_Z/2\) and \(b=s'E_Z/2-\hbar\mathbf v\cdot\mathbf q\). Put \(\omega=E_Z/\hbar\), expand for \(ql\ll1\) and \(\omega\tau\ll1\), and average over directions using \(\langle(\mathbf v\cdot\mathbf q)^2\rangle=v_F^2q^2/2\):

\[
\Pi=\frac{2\pi\nu\tau}{\hbar}\left[1-\tau Dq^2-\tfrac i2(s-s')\omega\tau\right].
\]

The impurity strength is \(u=\hbar/(2\pi\nu\tau)\). Summing the geometric series \(u/(1-u\Pi)\), and adding the inelastic loss rate \(1/\tau_\varphi\), gives

\[
C_{ss'}(\mathbf q)=\frac{\hbar}{2\pi\nu\tau^2}\;
\frac{1}{Dq^2+1/\tau_\varphi+\tfrac i2(s-s')\omega}.
\]

For opposite spins your \(\pm i\omega\) appears. For equal spins it cancels, and the Kubo trace contains equal spins alone.

**Q:** Then what is the correction, with its prefactor?

**A:** Close the ladder with the two velocities. They are nearly opposite, \(v_x(\mathbf q-\mathbf k)\simeq-v_x(\mathbf k)\), which gives the minus sign:

\[
\delta\sigma_s=-\frac{\hbar e^2}{2\pi}\,\nu\frac{v_F^2}{2}
\int\!\frac{d\xi}{(\xi^2+\hbar^2/4\tau^2)^2}
\int\!\frac{d^2q}{(2\pi)^2}\,C_{ss}(\mathbf q).
\]

The energy integral is \(4\pi\tau^3/\hbar^3\), and \(v_F^2/2=D/\tau\). Therefore

\[
\delta\sigma_s=-\frac{e^2D}{\pi\hbar}\int\!\frac{d^2q}{(2\pi)^2}\frac1{Dq^2+1/\tau_\varphi}.
\]

With \(x=Dq^2+1/\tau_\varphi\) we have \(d^2q/(2\pi)^2=dx/(4\pi D)\). Diffusion has no meaning beyond \(Dq^2\sim1/\tau\), so I stop there. Adding the two spins,

\[
\delta\sigma=-\frac{e^2}{4\pi^2\hbar}\int_{1/\tau_\varphi}^{1/\tau_\varphi+1/\tau}\frac{2\,dx}{x}
=-\frac{e^2}{2\pi^2\hbar}\ln\left(1+\frac{\tau_\varphi}{\tau}\right).
\]

No \(E_Z\) remains. This is a leading-order result at fixed \(\tau_\varphi\), with both spin bands occupied and \(\tau\) independent of energy. If \(\tau\) varies with energy, the two logarithms contain \(\tau(E_F\pm E_Z/2)\). Their linear changes cancel, leaving a change of order \((E_Z/2E_F)^2\). At \(E_Z=2E_F\) one band empties, its contribution disappears, and the result no longer applies.

**Q:** In the language of total spin there are three triplets and a singlet. Surely the field mixes the singlet with one triplet. Does that not matter?

**A:** It does mix them, and this language also shows when the splitting does matter, though not in the way you expected. Let \(R=u_N\cdots u_1\) be the spin rotation along a closed path and \(R'=u_1'\cdots u_N'\) the rotation along its reverse. The interference is weighted by \(\mathrm{Tr}(RR'^\dagger)\). With Zeeman precession alone, \(R=R'=e^{-i\omega t\,\mathbf n\cdot\boldsymbol\sigma/2}\), and the weight is 2 for every duration \(t\).

Now add random spin-orbit rotations \(\boldsymbol\eta\), with \(\langle\eta_i\eta_j\rangle=\Gamma\,dt\,\delta_{ij}\). They change sign when the velocity is reversed; the Zeeman precession does not:

\[
u=e^{-i(\omega dt\,\mathbf n+\boldsymbol\eta)\cdot\boldsymbol\sigma/2},\qquad
u'=e^{-i(\omega dt\,\mathbf n-\boldsymbol\eta)\cdot\boldsymbol\sigma/2}.
\]

Since \(R'^\dagger=u_N'^\dagger\cdots u_1'^\dagger\) has the same order as \(R\), we can use \(\mathrm{Tr}(XY)=\mathrm{Tr}[P(X\otimes Y)]\), where \(P\) swaps two spins. One step of \(R\otimes R'^\dagger\) is

\[
\exp\left\{-\tfrac i2\left[\boldsymbol\eta\cdot(\boldsymbol\sigma_1+\boldsymbol\sigma_2)
+\omega dt\,\mathbf n\cdot(\boldsymbol\sigma_1-\boldsymbol\sigma_2)\right]\right\}.
\]

With \(\mathbf S=(\boldsymbol\sigma_1+\boldsymbol\sigma_2)/2\), its average to first order in \(dt\) is \(1-K\,dt\), where

\[
K=\tfrac12\Gamma S^2+\tfrac i2\omega\,\mathbf n\cdot(\boldsymbol\sigma_1-\boldsymbol\sigma_2).
\]

The average weight is thus \(\mathrm{Tr}(Pe^{-Kt})\). Weighting each duration by \(e^{-xt}\) and integrating over \(t\) replaces the \(2/x\) above by \(\mathrm{Tr}[P(x+K)^{-1}]\).

The triplets with projection \(\pm1\) on \(\mathbf n\) have \(S^2=2\) and do not feel \(\omega\); each gives \(1/(x+\Gamma)\). For the remaining triplet and the singlet, in that order,

\[
x+K=\begin{pmatrix}x+\Gamma&i\omega\\ i\omega&x\end{pmatrix}.
\]

The diagonal elements of the inverse are \(x/\Delta_x\) and \((x+\Gamma)/\Delta_x\), with \(\Delta_x=x(x+\Gamma)+\omega^2\). The swap is \(+1\) on the triplet and \(-1\) on the singlet, so

\[
\mathrm{Tr}[P(x+K)^{-1}]=\frac2{x+\Gamma}-\frac{\Gamma}{x(x+\Gamma)+\omega^2}.
\]

At \(\Gamma=0\) the field changes both mixed channels, but their contributions cancel. With \(\Gamma\neq0\) they do not. The singlet favours conduction, and Zeeman mixing weakens it, so the conductivity then falls with field.

A simulation of random spin rotations tests this weight. For \(\omega t=3\) and \(\Gamma=0\) it gives 2.000, as it must. At \(\Gamma t=1\) it gives 0.096 without Zeeman precession and 0.694 with \(\omega t=3\); the formula gives 0.104 and 0.698.

**Q:** I would like to see conductance itself, not only spin factors.

**A:** Take a tight-binding film rolled into a cylinder, 8 sites around and 16 long, with random site energies and two leads. A flux \(\Phi\) along the axis does not bend the paths locally, but it changes the interference of paths that wind around the cylinder. I compare \(\Phi=h/4e\) with zero flux. Half of the 1000 samples carry an extra \(h/2e\) in both cases, which preserves the symmetry and cancels the band-structure oscillation of period \(h/e\). It does not cancel the harmonic of period \(h/2e\). Without disorder the averaged response to the flux is still about \(+2.0\,e^2/h\) at the band centre and \(-1.5\,e^2/h\) at 0.4 hopping energies from it, so in so small a cylinder part of the signal can be band structure rather than weak localization.

In units of \(e^2/h\), the flux raises the mean conductance by \(0.168\pm0.022\) without Zeeman splitting and by \(0.176\pm0.016\) with a splitting of 0.8 hopping energies. The paired difference is \(0.008\pm0.028\), consistent with zero at this sample size. With 60 000 samples the two values become \(0.190\pm0.003\) and \(0.173\pm0.003\), a difference of \(-0.017\pm0.004\). The splitting moves each spin to another energy, and in this cylinder the response depends on energy: at a splitting of 2.0 it drops to \(0.002\pm0.015\), although each spin sector is still real. With random spin-orbit hopping the same flux changes the conductance by \(-0.152\pm0.013\) without the splitting and by \(0.003\pm0.010\) with it. At a splitting of 0.8 the control loses its whole response, while the spin-conserving film keeps about nine tenths of it. Because the response depends on energy, this is an illustration and not a sharp test.

**Q:** Is 0.17 the size one expects?

**A:** For a long diffusive cylinder of circumference \(W\) and length \(L\), replace the momentum integral by a sum, drop \(1/\tau_\varphi\), and multiply \(\delta\sigma\) by \(W/L\):

\[
\delta G=-\frac{4e^2}{h}\sum_{m\ge1}\sum_n\frac1{(\pi m)^2+[2\pi(n+2\Phi e/h)L/W]^2}.
\]

The factor \(2\Phi\) appears because the two paths acquire opposite phases. Subtracting the sum at \(\Phi=0\) from that at \(h/4e\) gives 0.309, so the lattice value is only about half as large. I have not found the cause. The cylinder is short and narrow, so the diffusive formula need not hold quantitatively. Near the band centre the sign and rough size agree, but since the response varies with energy, the comparison does not test the prefactor or the size in general.

There is another trap here. Zeeman splitting changes the conductance of an individual sample with a standard deviation of 0.82 around a mean shift of about 0.2, against a mean conductance of 3.08, because each spin samples the disorder at a different energy. A magnetoconductance trace of one small sample can therefore vary strongly while the average correction stays put.

**Q:** Give me numbers for a film I might make.

**A:** Consider a 2 nm layer with round parameters: \(n=5\times10^{13}\ \mathrm{cm^{-2}}\), mobility \(50\ \mathrm{cm^2/Vs}\), mass \(0.3\,m_0\), \(g=2\), \(\tau_\varphi=10\) ps, 2 K and 10 T in the plane. Then \(\tau=\mu m/e=8.53\) fs, \(D=20\ \mathrm{cm^2/s}\) and \(k_Fl=10.3\). The Fermi energy, 0.40 eV, lies below the hard-wall subband gap of 0.94 eV, so one subband is occupied. The correction is

\[
\delta\sigma=-12.33\ \mu\mathrm S\times7.068=-87.2\ \mu\mathrm S
\]

at 0 T and also at 10 T. The Zeeman splitting is 1.16 meV, or \(\omega\tau_\varphi=17.6\), so this is no weak-field accident.

Your original picture would replace \(1/x\) by \(\mathrm{Re}\,1/(x+i\omega)\), giving

\[
\delta\sigma_{\rm false}=-\frac{e^2}{4\pi^2\hbar}
\ln\frac{(1+\tau_\varphi/\tau)^2+(\omega\tau_\varphi)^2}{1+(\omega\tau_\varphi)^2}
=-51.8\ \mu\mathrm S .
\]

It predicts a rise of 35.4 μS that this model does not have.

**Q:** If a measured film does become more conducting in a parallel field, what should I suspect?

**A:** First, its thickness. For \(d\gg l\), choose \(A_x=Bz\), with \(z\) measured from the middle. The Cooperon has charge \(2e\), so its lowest mode gains the rate

\[
D\left\langle\left(\frac{2eBz}\hbar\right)^2\right\rangle
=D\frac{4e^2B^2}{\hbar^2}\frac{d^2}{12}=\frac{D(eBd)^2}{3\hbar^2},
\]

provided \(2eBd^2/\hbar\) is small. A 20 nm film with the same \(D\), \(\tau_\varphi\) and \(v_F\) has \(l=3D/v_F\approx9\) nm, so \(d\gg l\) holds poorly and the formula gives only an estimate. At just 0.5 T the estimate is \(1.5\times10^{11}\ \mathrm{s^{-1}}\), comparable with \(1/\tau_\varphi=10^{11}\ \mathrm{s^{-1}}\). The conductivity then rises by roughly 11 μS; with mirror-like faces, the long free path would lower this to about 10 μS. That is orbital, not Zeeman, dephasing.

In the one-subband film the field instead mixes in the second subband, with amplitude \(a\cos\theta\), where \(\theta\) is the angle between \(\mathbf k\) and the \(x\) axis and \(a=v_FeBz_{01}/\Delta=2.6\times10^{-3}\). Here \(\Delta\) is the gap and \(z_{01}=16d/9\pi^2\). For a point impurity, the amplitudes for \(\mathbf k\to\mathbf k'\) and \(-\mathbf k'\to-\mathbf k\) differ in size by \(2a(\cos\theta+\cos\theta')\chi_0\chi_1\), relative to \(\chi_0^2\). Half the mean squared difference is the fraction of coherence lost per collision:

\[
\frac12\,4a^2\,\frac{\int\chi_0^2\chi_1^2\,dz}{\int\chi_0^4\,dz}
=2a^2\,\frac{1/d}{3/(2d)}=\frac43a^2=9.2\times10^{-6}.
\]

Dividing by \(\tau\) gives \(1.1\times10^9\ \mathrm{s^{-1}}\), about 1% of \(1/\tau_\varphi\), and a rise of 0.13 μS.

**Q:** And if the field is not quite parallel?

**A:** A perpendicular part \(B_\perp\) turns \(Dq^2\) into levels \((n+\frac12)4eDB_\perp/\hbar\). With \(b=B_\varphi/B_\perp\) and \(B_\varphi=\hbar/(4eD\tau_\varphi)\), the integral \(\int dx/x=\ln(N/b)\) becomes, for large cutoff \(N\),

\[
\sum_{n=0}^{N-1}\frac1{n+\frac12+b}\simeq\ln N-\psi\left(\tfrac12+b\right),
\]

where \(\psi\) is the digamma function. The conductivity changes by

\[
\frac{e^2}{2\pi^2\hbar}\left[\psi\left(\tfrac12+b\right)-\ln b\right].
\]

A tilt of \(0.1^\circ\) at 10 T gives \(B_\perp=17.5\) mT, against \(B_\varphi=8.2\) mT, and a rise of 1.6 μS. That is twelve times the subband effect.

**Q:** How close is all this to a real material?

**A:** The density, mass and \(g\) factor are in the rough regime of ultrathin doped ZnO. The mobility is optimistic for 2 nm. Halving it at fixed \(\tau_\varphi\) would raise \(|\delta\sigma|/\sigma_0\) from 0.22 to nearly one half, where leading-order theory is poor. Real films also have some spin-orbit scattering: with the isotropic spin rotations used above and an assumed time \(1/\Gamma=100\) ps, the Zeeman change is \(-0.5\) μS. Rotations that favour some axes would change this number. Electron interactions add a separate Zeeman effect. A rough estimate, which I have not derived here, is \(-F(e^2/4\pi^2\hbar)\ln(E_Z/k_BT)\); for an assumed strength \(F=0.3\) it gives \(-3.5\) μS. This keeps only the logarithm; at \(E_Z/k_BT=6.7\) the full temperature dependence makes the effect about a fifth smaller. It lowers the conductivity, and it is not a suppression of weak localization. I have not sized surface roughness, which can let a parallel field thread flux through the paths, or any field dependence of \(\tau_\varphi\).

**Q:** So a parallel-field signal does not by itself tell me that Zeeman splitting has dephased the electrons.

**A:** No. Check the alignment and see how the signal changes with thickness before assigning a cause. A fall in conductivity can come from spin-orbit scattering or from interactions, and the sign alone does not identify the cause. The numerical output below lists most of the values used here.

## Computed values

```
LATTICE CYLINDERS, G in e^2/h, energies in units of the hopping
circumference, length (sites), samples: 8, 16, 1000
disorder width 2.2, Zeeman splitting 0.8, axial flux 0.25 h/e, SO angle 0.5 rad
mean G, no fields, no SO: 3.075
G recovered by flux, diffusive mode sum, no SO: +0.309
G recovered by flux, Zeeman off, SO off: +0.168 +- 0.022
G recovered by flux, Zeeman off, SO on : -0.152 +- 0.013
G recovered by flux, Zeeman on , SO off: +0.176 +- 0.016
G recovered by flux, Zeeman on , SO on : +0.003 +- 0.010
Zeeman-induced shift, no SO:   +0.008 +- 0.028
Zeeman-induced shift, with SO: +0.155 +- 0.016
rms change of G of one sample by Zeeman, no SO: 0.822
correlation of G with and without Zeeman: 0.120
SPIN INTERFERENCE WEIGHT Tr(R R'^dagger) at time t
omega t=3, Gamma t=0: random rotors 2.000, kernel 2.000
omega t=0, Gamma t=1: random rotors 0.096, kernel 0.104
omega t=3, Gamma t=1: random rotors 0.694, kernel 0.698
EXAMPLE: 2 nm layer, rough regime of ultrathin doped ZnO
density 5.0e+13 cm^-2, mobility 50 cm2/Vs, mass 0.3 m0, g 2
thickness 2 nm, tau_phi 10 ps, T 2 K, in-plane field 10 T
Fermi energy 0.399 eV, subband gap 0.940 eV
tau 8.53 fs, mean free path 5.83 nm, kF l 10.34
D 19.95 cm2/s, dephasing length 141.2 nm
Zeeman splitting 1.158 meV, kT 0.172 meV, omega tau_phi 17.59
e^2/(2 pi^2 hbar): 12.331 uS; ln(1+tau_phi/tau): 7.068
Drude sheet conductivity: 400.5 uS
WL correction at 0 T:  -87.156 uS
WL correction at 10 T: -87.156 uS
false value if Zeeman dephased WL: -51.781 uS
false magnetoconductivity: 35.376 uS
size of correction |dsigma|/sigma0: 0.218
NEGLECTED EFFECTS: change of conductivity by the field
2 nm film, subband mixing amplitude: 2.62e-03
its mismatch per collision: formula 9.160e-06, diagonalization 9.016e-06
mesh shift of the diagonalization (150 to 300 points): 0.026 %
2 nm film, orbital rate 1.07e+09 1/s, change +0.132 uS
tilt 0.1 deg: B_perp 17.45 mT, B_phi 8.25 mT, change +1.557 uS
spin-orbit time 100 ps (assumed): Zeeman change -0.535 uS
interaction estimate, F=0.3 (assumed): -3.52 uS
E_Z/(2 E_F) 1.45e-03; size if tau ~ energy: 1.3e-05 uS
contrast film 20 nm at 0.5 T: orbital rate 1.535e+11 1/s (eigenvalue 1.534e+11)
contrast film, orbital change: +11.45 uS
```
